## How do the $ns$ levels of Na fix the s-wave phase of e + Na⁺?

**Question.** I describe the $ns$ series of sodium by a quantum defect $\mu$, so that an $s$ level lies at $-1/(2\nu^2)$ hartree with $\nu+\mu$ an integer. A colleague says that I can extrapolate $\mu$ to the ionisation limit, multiply by $\pi$, and read off the s-wave phase shift of an electron scattered by Na⁺. Bound levels and scattering waves obey different boundary conditions at infinity, so why should one number serve both? I have also seen a factor $1-e^{-2\pi Z/k}$ in this relation. Where does it come from, and does the rule hold for other $l$?

---

**Answer.** Your colleague is right. The core fixes one real number at each energy, and that number passes smoothly through threshold. The Coulomb field outside turns it into a level condition below threshold and a phase above:

$$\sin\pi(\nu+\mu)=0\quad(E<0),\qquad \cot\delta=\left(1-e^{-2\pi Z/k}\right)\cot\pi\mu\quad(E>0).$$

At threshold the exponential vanishes and $\delta=\pi\mu$, modulo $\pi$. I derive this twice, by two different treatments of the Coulomb field.

## Common set-up

I use atomic units. The ion has charge $Z$ ($Z=1$ for Na⁺), and

$$E=\frac{k^2}{2}=-\frac{Z^2}{2\nu^2},\qquad \kappa=\frac Z\nu,\qquad y=\frac Zk .$$

The phase $\delta$ is measured relative to the regular Coulomb wave. Outside a core radius $r_0$ the s-wave obeys

$$u''+\left(\frac{2Z}{r}+2E\right)u=0. \tag{1}$$

The core supplies $u(r_0)$ and $u'(r_0)$. I take them to be real, analytic in $E$ near $E=0$, and not both zero.

Two solutions of (1), continued to $r=0$, serve as a basis:

$$\varphi=r+O(r^2),\qquad \chi=1-2Zr\ln(2Zr)+0\cdot r+O(r^2\ln r).$$

Their series coefficients are polynomials in $E$, so both are entire in $E$. Outside the core, up to a factor,

$$u=\chi+K\varphi,\qquad K(E)=-\frac{u\chi'-u'\chi}{u\varphi'-u'\varphi}\bigg|_{r_0}.$$

$K$ is real and is a ratio of analytic functions of $E$. If $K$ is infinite, $u\propto\varphi$, and then $\mu$ is an integer and $\delta=0$ modulo $\pi$.

Let $D=\chi+m(E)\varphi$ be the solution that decays at infinity for $E<0$, and its continuation through $\operatorname{Im}E>0$, which is outgoing, for $E>0$. Each route has to find $m(E)$.

**Other $l$.** Outside the core, the operator

$$L_l=\frac{d}{dr}+\frac lr-\frac Zl$$

maps a Coulomb solution of angular momentum $l$ to one of $l-1$ at the same energy. Three facts carry the theorem over:

- The new boundary data at $r_0$ are again real and analytic in $E$, because $u''$ is eliminated with the radial equation.
- For $\nu>l$, decaying solutions go to decaying ones and growing ones to growing ones.
- For $E>0$, $L_l$ turns $\sin(\theta_l+\delta)$ into a multiple of $\sin(\theta_l+\alpha_l+\delta)$, with $\alpha_l$ independent of $\delta$. The regular wave goes to the regular wave, so $\delta$ is unchanged modulo $\pi$.

Applying $L_l,L_{l-1},\dots,L_1$ reduces any $l$ to problem (1) with the same $\nu$ and the same $\delta$. What follows for $l=0$ therefore gives $\delta_l=\pi\mu_l$ at threshold as well.

## Route 1: construct the decaying wave

**The solution.** Put $z=2\kappa r$ and $D=e^{-z/2}J(z)$. Equation (1) becomes $zJ''-zJ'+\nu J=0$. For $0<\nu<1$ it is solved by

$$J=z\int_0^\infty e^{-zt}h(t)\,dt,\qquad h=\left(\frac{1+t}{t}\right)^{\nu}.$$

To see this, insert $J$. The left-hand side is $z$ times the integral of $-\frac{d}{dt}\left[e^{-zt}t(1+t)h\right]$, since $t(1+t)h'=-\nu h$. The bracket vanishes at both ends.

**Small $r$.** Split $h=1+\nu/(1+t)+R(t)$, where $R$ falls as $t^{-2}$. The first two parts give $1+\nu z(-\ln z-\gamma)$ to first order in $z$. The third gives $z\int_0^\infty R\,dt$. With $s=t/(1+t)$ and one integration by parts, using $s/(1-s)$ as the antiderivative of $(1-s)^{-2}$,

$$\int_0^\infty R\,dt=\nu\int_0^1\frac{s^{-\nu}-s}{1-s}\,ds=\nu\left[1-\gamma-\psi(1-\nu)\right].$$

Here $\psi$ is the digamma function and $\gamma$ is Euler's constant. Hence

$$D=1-\frac z2-\nu z\left[\ln z+\psi(1-\nu)+2\gamma-1\right]+\dots$$

Since $\nu z=2Zr$, comparison with $\chi+m\varphi$ gives

$$m=-2Z\left[\psi(1-\nu)+\frac1{2\nu}-\ln\nu+c\right],\qquad c=2\gamma-1. \tag{2}$$

Both sides continue analytically in $\nu$, to $\nu>1$ and to $\nu=iy$.

**Below threshold.** Use $\psi(1-\nu)=\psi(\nu)+\pi\cot\pi\nu$ and define $H=\psi(\nu)+\frac1{2\nu}-\ln\nu$. Then

$$m=-2Z\left[\pi\cot\pi\nu+H+c\right]. \tag{3}$$

**Above threshold.** Here $\kappa=-ik$ and $\nu=iy$. From $\operatorname{Im}\psi(1+iy)=-\frac1{2y}+\frac\pi2\coth\pi y$,

$$\operatorname{Re}m=-2Z[H+c],\quad H=\operatorname{Re}\psi(iy)-\ln y,\qquad \operatorname{Im}m=\frac{2\pi Z}{1-e^{-2\pi y}}. \tag{4}$$

**$H$ is smooth at $E=0$.** Stirling's series $\psi(x)\sim\ln x-\frac1{2x}-\frac1{12x^2}+\dots$ holds for $x=\nu$ and for $x=iy$, and it may be differentiated. The terms after $1/(2x)$ contain even powers of $1/x$, and $1/\nu^2$ and $-1/y^2$ are both $-2E/Z^2$. The two forms of $H$ therefore share one series, $H=E/(6Z^2)+\dots$, with $H(0)=0$.

**The quantum defect.** Define a smooth $\mu(E)$ on both sides of threshold by

$$K=2Z\left[\pi\cot\pi\mu-H-c\right], \tag{5}$$

and a pair of solutions by

$$f=2\pi Z\varphi,\qquad g=-\chi+2Z(H+c)\varphi .$$

Multiplying $u=\chi+K\varphi$ by $\sin\pi\mu$ gives

$$u\propto f\cos\pi\mu-g\sin\pi\mu .$$

*Bound states.* Equation (3) gives $-D\sin\pi\nu=f\cos\pi\nu+g\sin\pi\nu$. The core wave $u$ is proportional to this when $\cos\pi\mu\sin\pi\nu+\sin\pi\mu\cos\pi\nu=0$, that is, when $\sin\pi(\nu+\mu)=0$.

*Scattering.* For large $|z|$, $J\to\Gamma(1-\nu)z^\nu$, so $D\to|D|e^{i\theta}$ with

$$\theta=kr+y\ln 2kr+\arg\Gamma(1-iy).$$

Since $\varphi=\operatorname{Im}D/\operatorname{Im}m$ and $\operatorname{Re}D=\chi+\varphi\operatorname{Re}m$, equation (4) gives

$$f=(1-e^{-2\pi y})|D|\sin\theta,\qquad g=-|D|\cos\theta .$$

Thus $u\propto(1-e^{-2\pi y})\cos\pi\mu\,\sin\theta+\sin\pi\mu\,\cos\theta$. Comparison with $\sin\theta\cos\delta+\cos\theta\sin\delta$ yields

$$\boxed{\cot\delta=\left(1-e^{-2\pi Z/k}\right)\cot\pi\mu}$$

The factor arises because $f$, which is smooth in energy, differs in amplitude from $g$ above threshold.

## Route 2: sum over the pure Coulomb spectrum

This route constructs no decaying wave. It obtains $m(E)$ from the normalisation of the regular Coulomb functions.

**Green's function.** The pure Coulomb Hamiltonian with $u(0)=0$ has $G_E(r,r')=2\varphi(r_<)D(r_>)$, because $\varphi D'-\varphi'D=-1$. Write its normalised eigenfunctions as $N\varphi$. Subtract $G$ at a fixed reference energy $E_1<0$ that is no level, divide by $rr'$, and let both radii go to zero. Completeness then gives

$$m(E)-m(E_1)=\frac12\left\{\sum_n N_n^2+\int_0^\infty dE'\,N_{E'}^2\right\}\left[\frac1{E'-E}-\frac1{E'-E_1}\right], \tag{6}$$

with $E'=E_n$ in the sum.

**Normalisation.** The Laplace transform $\Phi(p)=\int_0^\infty e^{-pr}\varphi\,dr$ obeys $(p^2+k^2)\Phi'=2(Z-p)\Phi$ with $p^2\Phi\to1$ at large $p$. Hence

$$\Phi=(p+ik)^{iy-1}(p-ik)^{-iy-1}.$$

*Levels.* With $k=i\kappa$ this is $\Phi=(p-\kappa)^{\nu-1}(p+\kappa)^{-\nu-1}$. Decay requires that there be no singularity at $p=\kappa$, so $\nu=n$. Parseval's theorem gives

$$\frac1{N_n^2}=\frac1{2\pi}\int_{-\infty}^\infty\frac{d\omega}{(\omega^2+\kappa^2)^2}=\frac1{4\kappa^3},\qquad N_n^2=\frac{4Z^3}{n^3}.$$

*Continuum.* The singularities at $p=\pm ik$ fix the squared amplitude of $\varphi$ at large $r$:

$$A^2=\frac{e^{-\pi y}}{k^2|\Gamma(1+iy)|^2}=\frac{1-e^{-2\pi y}}{2\pi Zk}.$$

Normalisation per unit energy requires the squared amplitude $2/(\pi k)$, so

$$N_E^2=\frac{4Z}{1-e^{-2\pi Z/k}}.$$

**The three parts of (6)**, each up to a constant independent of $E$, for $E<0$:

1. The levels give
$$4Z\sum_{n=1}^\infty\frac{\nu^2}{n(n^2-\nu^2)}=-2Z\left[\psi(1-\nu)+\psi(1+\nu)+2\gamma\right].$$
2. Split $\frac1{1-e^{-2\pi y'}}=1+\frac1{e^{2\pi y'}-1}$, where $y'=Z/k'$ belongs to $E'$. The 1 gives $-2Z\ln(-E)$, which is $4Z\ln\nu$ plus a constant.
3. The remainder, with $t=y'$, gives
$$-4Z\int_0^\infty\frac{t\,dt}{(t^2+\nu^2)(e^{2\pi t}-1)}=2Z\left[\psi(\nu)+\frac1{2\nu}-\ln\nu\right]=2ZH$$
by Binet's formula.

Now $\psi(1+\nu)=H+\ln\nu+\frac1{2\nu}$ and $\psi(1-\nu)=H+\ln\nu-\frac1{2\nu}+\pi\cot\pi\nu$. The logarithms cancel in the total, and

$$m=-2Z\left[\pi\cot\pi\nu+H+c\right],$$

where $c$ is a real constant that this route leaves open.

**Above threshold.** For $E+i0$ the pole in (6) gives

$$\operatorname{Im}m=\frac\pi2N_E^2=\frac{2\pi Z}{1-e^{-2\pi Z/k}}.$$

Continuing the three parts to $\nu=iy$ and taking real parts gives

$$-4Z\operatorname{Re}\psi(iy)+4Z\ln y+2Z\left[\operatorname{Re}\psi(iy)-\ln y\right],$$

so $\operatorname{Re}m=-2Z[H+c]$ with $H=\operatorname{Re}\psi(iy)-\ln y$. The two forms of $H$ join smoothly at $E=0$ by Stirling's series.

**Levels and phase.** A level occurs when the core wave is the decaying one, $K=m$. Parametrise the core by $K=2Z[\pi\cot\pi\mu-H-c]$. The constant drops out, leaving $\cot\pi\nu=-\cot\pi\mu$, or $\sin\pi(\nu+\mu)=0$.

Above threshold, expand the core wave in outgoing and incoming waves:

$$\chi+K\varphi=\frac{(K-m^*)D-(K-m)D^*}{m-m^*},\qquad \varphi=\frac{D-D^*}{m-m^*}.$$

The scattering factor relative to the pure Coulomb wave is the ratio

$$e^{2i\delta}=\frac{K-m^*}{K-m},\qquad\text{so}\qquad \cot\delta=\frac{K-\operatorname{Re}m}{\operatorname{Im}m}=\left(1-e^{-2\pi Z/k}\right)\cot\pi\mu .$$

Here the factor comes from the continuum density $N_E^2$ of the regular wave at the origin.

## What each route assumes

**Both** assume one open channel, a nonrelativistic electron, a pure Coulomb field beyond $r_0$, and core data that are real and analytic in $E$ near threshold. Both use Stirling's series to join $H$ across $E=0$.

**Route 1** further assumes analytic continuation in $\nu$ of an explicit decaying solution. It needs no completeness and no normalised states, and it yields the constant $c$.

**Route 2** further assumes that the regular Coulomb eigenfunctions are complete, and it uses Binet's formula. It needs no explicit irregular solution, and it leaves $c$ open, which the definition of $\mu$ absorbs.

## From a series to a phase

Here is the procedure on a model ion with $Z=1$. It is a stand-in for e + Na⁺, and its numbers are the model's, not sodium's. Let the core obey

$$\frac{K}{2Z}+c=\pi\cot\pi\mu(0)+sE,$$

with assumed values $\mu(0)=$ 0.35 and $s=$ 10 per hartree. The condition $K=m$, with $m$ from (2), gives these levels:

| $\nu+\mu$ | $\nu$ | $\mu$ |
|---|---|---|
| 6 | 5.6369 | 0.36313 |
| 8 | 7.6429 | 0.35708 |
| 12 | 11.6470 | 0.35303 |

Now treat the first two rows as your data.

1. Draw a straight line for $\mu$ against $E$. At $E=0$ it gives $\mu=$ 0.34986, so the threshold phase is 1.099 rad.
2. Continue the line to a kinetic energy of 0.1 eV, where $\mu=$ 0.34676.
3. Insert this in the boxed formula. The exponential there is 1.48 × 10⁻³², and $\delta=$ 1.0894 rad.

The phase calculated directly from $K$ and $m$ at that energy is 1.0902 rad. The difference, 7.9 × 10⁻⁴ rad, comes from replacing the curve $\mu(E)$ by a straight line.

For sodium, put the measured $ns$ term values in place of the first two rows. The levels fix $\mu$ modulo 1, and hence $\delta$ modulo $\pi$.